# Barrier asymmetry and electroresistance in a ferroelectric tunnel junction

**Conventions.** Electrode 1 fills $x<0$, the ferroelectric fills $0<x<d$, and electrode 2 fills $x>d$. The elementary charge is $e>0$. Electron energies are measured from the common Fermi level, since I keep the junction in short circuit. The spontaneous polarisation has magnitude $P$ and direction $p=\pm1$, where $p=+1$ points towards electrode 2. The linear dielectric response of the film sits in its relative permittivity $\varepsilon_F$, so the displacement inside it is $D=\varepsilon_0\varepsilon_F E+pP$.

Electrode $i$ screens linearly: its field decays exponentially over a length $\delta_i$, and its relative permittivity is $\varepsilon_i$. I abbreviate

$$l_i=\frac{\delta_i}{\varepsilon_i},\qquad d_c=\varepsilon_F(l_1+l_2).$$

There is no free charge in the film or at its two faces other than the screening charge of the electrodes.

## Problem 1. How much charge screens the polarisation?

Take $p=+1$ and, for now, electrodes of equal work function. Find the screening charge per area $\sigma_s$ and the field left in the film.

**Solution.** The polarisation puts bound charge $-P$ at $x=0$ and $+P$ at $x=d$. Electrode 1 answers with $+\sigma_s$ and electrode 2 with $-\sigma_s$. Gauss's law gives

$$D=\sigma_s e^{x/\delta_1}\ (x<0),\qquad D=\sigma_s\ (0<x<d),\qquad D=\sigma_s e^{-(x-d)/\delta_2}\ (x>d).$$

I divide by the local permittivity and integrate. Each electrode contributes

$$\int E\,dx=\frac{\sigma_s\delta_i}{\varepsilon_0\varepsilon_i}=\frac{\sigma_s l_i}{\varepsilon_0}.$$

In the film, $E_F=(\sigma_s-P)/(\varepsilon_0\varepsilon_F)$. With equal work functions, short circuit requires the whole integral of $E$ to vanish:

$$\frac{\sigma_s(l_1+l_2)}{\varepsilon_0}+\frac{(\sigma_s-P)d}{\varepsilon_0\varepsilon_F}=0
\quad\Longrightarrow\quad
\boxed{\sigma_s=\frac{P\,d}{d+\varepsilon_F(l_1+l_2)}=\frac{P\,d}{d+d_c}}$$

Substituting back,

$$E_F=-\frac{P(l_1+l_2)}{\varepsilon_0(d+d_c)}.$$

The field opposes the polarisation. It vanishes if both $l_i$ vanish, because then $\sigma_s=P$. At $d=d_c$ half of the polarisation charge is screened.

## Problem 2. What does this do to the barrier?

The conduction-band edge of the film is the top of the tunnel barrier. Assume that the band offset at each interface does not depend on $p$. Find the shifts of the two barrier ends and of the mean barrier.

**Solution.** I follow the electron energy $-e\phi$, whose slope is $+eE$. Going from deep inside electrode 1 to $x=0$, it rises by $e\sigma_s l_1/\varepsilon_0$. Going from $x=d$ to deep inside electrode 2, it rises by $e\sigma_s l_2/\varepsilon_0$ and must end at zero. The shifts for $p=+1$ are therefore

$$\delta U(0)=+\frac{e\sigma_s l_1}{\varepsilon_0},\qquad \delta U(d)=-\frac{e\sigma_s l_2}{\varepsilon_0}.$$

The field in the film is uniform, so the shift is linear in $x$ and its mean is half the sum of the end values:

$$\boxed{\Delta U=\frac{e\sigma_s(l_1-l_2)}{2\varepsilon_0}}$$

The other combination is the half-tilt

$$w_P=\frac{e\sigma_s(l_1+l_2)}{2\varepsilon_0},$$

and the end shifts become $\Delta U+w_P$ at $x=0$ and $\Delta U-w_P$ at $x=d$. Reversing the polarisation reverses $\sigma_s$, so for either direction the mean shift is $p\,\Delta U$.

If $l_1>l_2$, the mean barrier is higher when the polarisation points towards electrode 2, the electrode with the smaller $l_i$. The positive end shift arises in the electrode with the larger potential drop, and the smaller negative one cannot offset it. If $l_1=l_2$, the barrier tilts but its mean stays put.

## Problem 3. From barrier shift to resistance ratio

Let the mean barrier be $U\pm\Delta U$ in the two states. Find the logarithm of the resistance ratio to first order in $\Delta U/U$.

**Solution.** My transport premises are coherent tunnelling at small bias, electrons at the Fermi level and at normal incidence, and one effective mass $m$ in the film. The electrodes carry propagating states right up to the film, so the film alone contributes to the decay. In the WKB approximation the resistance then goes as $R\propto e^{S}$ with

$$S=\frac{2}{\hbar}\int_0^d\sqrt{2mU(x)}\,dx .$$

I take the prefactor to be the same in both states.

In this problem I replace the sloping barrier top by its mean. Then $S_\pm=2d\sqrt{2m(U\pm\Delta U)}/\hbar$. With $\kappa=\sqrt{2mU}/\hbar$, the derivative is $d\kappa/dU=\kappa/(2U)$. The two states lie $2\Delta U$ apart in energy, so

$$\ln\frac{R_+}{R_-}=S_+-S_-\simeq 2d\cdot 2\Delta U\cdot\frac{\kappa}{2U},
\qquad
\boxed{\ln\frac{R_+}{R_-}\simeq 2\kappa d\,\frac{\Delta U}{U}}$$

For $l_1>l_2$ the state $p=+1$ is the high-resistance one, and the left side is $\ln(R_{\rm off}/R_{\rm on})$. For $l_1<l_2$ the labels change places.

Inserting $\Delta U$ and $\sigma_s$ shows the dependence on thickness:

$$\ln\frac{R_+}{R_-}\simeq\frac{\kappa eP(l_1-l_2)}{\varepsilon_0U}\,\frac{d^2}{d+d_c}.$$

At fixed $U$ and $P$ the local exponent of this law in $d$ is $1+d_c/(d+d_c)$. The logarithm thus grows as $d^2$ in the limit $d\ll d_c$ and as $d$ in the limit $d\gg d_c$. One factor of $d$ comes from the tunnelling path; the rest comes from the improving screening.

## Problem 4. What if the work functions differ?

Let the electrodes have work functions $\Phi_1$ and $\Phi_2$, and let the film have electron affinity $\chi$. Assume vacuum-level alignment at both interfaces (the Schottky–Mott rule). Find the barrier that remains when the polarisation part is removed.

**Solution.** Let $\sigma$ now be the total charge per area on electrode 1. The barrier ends are

$$U(0)=\Phi_1-\chi+\frac{e\sigma l_1}{\varepsilon_0},\qquad
U(d)=\Phi_2-\chi-\frac{e\sigma l_2}{\varepsilon_0}.$$

Their difference must equal $eE_Fd=e(\sigma-pP)d/(\varepsilon_0\varepsilon_F)$. Solving for $\sigma$ gives

$$\sigma=p\,\sigma_s+\sigma_0,\qquad
\sigma_0=\frac{\varepsilon_0\varepsilon_F(\Phi_2-\Phi_1)}{e(d+d_c)}.$$

The polarisation part is that of Problem 1, unchanged. The contact part $\sigma_0$ does not switch. It sets the static mean barrier $U$ and the static half-tilt $w_0=[U(d)-U(0)]/2$, both taken at $P=0$:

$$U=\frac{\Phi_1+\Phi_2}{2}-\chi+\frac{\Phi_2-\Phi_1}{2}\,\frac{\varepsilon_F(l_1-l_2)}{d+d_c},
\qquad
w_0=\frac{\Phi_2-\Phi_1}{2}\,\frac{d}{d+d_c}.$$

In state $p$ the barrier has mean $U+p\,\Delta U$ and half-tilt $w_0-p\,w_P$. So the $U$ to insert in Problem 3 is this static mean.

## Problem 5. Does the tilt matter, and when does the effect vanish?

Restore the sloping barrier top. Find the resistance ratio to second order in $\Delta U/U$, $w_0/U$ and $w_P/U$, and settle what happens for identical electrodes.

**Solution.** With $u$ running from $-1$ to $1$ across the film, a barrier of mean $\bar U$ and half-tilt $w$ is $\bar U+wu$. The mean of $u$ is zero and that of $u^2$ is $1/3$. Expanding the square root,

$$\frac12\int_{-1}^{1}\sqrt{\bar U+wu}\;du\simeq\sqrt{\bar U}\left(1-\frac{w^2}{24\,\bar U^2}\right).$$

A tilt at fixed mean lowers the WKB exponent, whichever way it slopes. The two states have $w^2=(w_0\mp w_P)^2$, and these squares differ by $4w_0w_P$. The result is

$$\boxed{\ln\frac{R_+}{R_-}\simeq 2\kappa d\left[\frac{\Delta U}{U}+\frac{w_0w_P}{6U^2}\right]}$$

The second term is the first one times

$$\frac{w_0}{6U}\,\frac{l_1+l_2}{l_1-l_2}.$$

I read off three cases.

- **Identical electrodes.** Here $l_1=l_2$ and $\Phi_1=\Phi_2$, so $\Delta U=0$ and $w_0=0$. Switching turns the barrier into its mirror image, and the WKB integral is the same for both. The ratio is 1 to every order within this model.
- **Equal $l_i$, unequal work functions.** The mean shift is zero, but the tilt term survives. Equal screening alone does not remove the electroresistance.
- **Opposing terms.** If $w_0$ and $l_1-l_2$ have opposite signs, the two terms compete. They cancel to this order when $(l_1-l_2)/(l_1+l_2)=-w_0/(6U)$, so a vanishing second-order result does not prove that the electrodes are identical.

## Problem 6. TiN/Hf$_{0.5}$Zr$_{0.5}$O$_2$/Pt

Apply the chain to a film of thickness 3 nm with TiN as electrode 1 and Pt as electrode 2. Which polarisation direction gives the high resistance, and what is the ratio?

**Inputs.** For Pt I take the (111) face, with the compiled work function 5.91 eV (Tran 2019). Everything else in this list is an assumed parameter of the model junction:

- polarisation $P$ = 0.2 C/m² and film permittivity $\varepsilon_F$ = 30;
- screening lengths $\delta_1$ = 0.1 nm in TiN and $\delta_2$ = 0.05 nm in Pt;
- electrode permittivities $\varepsilon_1$ = 2 and $\varepsilon_2$ = 2;
- TiN work function $\Phi_1$ = 4.6 eV and film affinity $\chi$ = 2.5 eV;
- tunnelling mass $m$ = 0.4 free-electron masses.

**Solution.** *Screening.* The reduced lengths are $l_1$ = 0.0500 nm and $l_2$ = 0.0250 nm, which makes $d_c$ = 2.25 nm. Problem 1 gives $\sigma_s$ = 0.114 C/m², a fraction 0.571 of the polarisation.

*Barrier.* Problem 2 gives a mean shift $\Delta U$ = 0.161 eV and a half-tilt $w_P$ = 0.484 eV. Problem 4 gives the static mean $U$ = 2.85 eV and the static half-tilt $w_0$ = 0.374 eV. The two states are then:

| Polarisation | barrier at TiN (eV) | barrier at Pt (eV) | mean (eV) |
|---|---|---|---|
| towards Pt | 3.12 | 2.90 | 3.01 |
| towards TiN | 1.83 | 3.55 | 2.69 |

All four ends lie above the Fermi level, so the electrons tunnel through the full thickness in both states.

*Resistance.* With $\kappa$ = 5.47 nm⁻¹, the mean-barrier formula of Problem 3 gives

$\ln(R_{\rm off}/R_{\rm on})\simeq 2\kappa d\,\Delta U/U$ = 1.86, or $R_{\rm off}/R_{\rm on}$ = 6.41.

The tilt term of Problem 5 adds 0.122 to the logarithm and brings the ratio to 7.25. As a check I integrate the WKB exponent over the two sloping barriers in the table without expanding. The logarithm comes out as 2.00 and the ratio as 7.36. Measured against this integral, the logarithm from the mean barrier alone is low by 6.9 percent, and the one with the tilt term is low by 0.75 percent.

**Answer.** The high-resistance state has its polarisation pointing towards Pt, and the model's ratio is 7.36. The direction follows from the assumed $l_1>l_2$ together with a tilt term of the same sign. The size likewise belongs to the assumed parameters, under the premises of linear screening, vacuum-level alignment, equal $P$ in both states and coherent WKB tunnelling at small bias.